# Energy of a charged hafnia vacancy beneath a high-work-function gate: a program that tests the result

```python
"""Energy of a doubly charged oxygen vacancy in a hafnia gate stack.
Result under test, per vacancy:
    net = E0 - h - 2*(Phi - chi - d)
E0  : neutral-vacancy formation energy referred to half an O2 molecule (eV)
h   : energy released per O atom when O2 oxidises silicon (eV)
Phi : effective gate work function (eV); chi : hafnia electron affinity (eV)
d   : depth of the thermodynamic (2+/0) level below the conduction band (eV)
Material inputs are rough typical values; U, R and spreads are illustrative.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import gammaln
from scipy.stats import norm

E0, h, Phi, chi, d = 6.3, 4.7, 5.0, 2.4, 2.0
U, R = 0.4, 1.0                 # electron repulsion, relaxation energy (eV)


def net_energy(E0, h, Phi, chi, d):
    return E0 - h - 2 * (Phi - chi - d)


neutral = E0 - h
gain = Phi - chi - d
net = net_energy(E0, h, Phi, chi, d)
threshold = chi + d + neutral / 2

# Reaction balance. Columns: host, Si, charged vacancy cell, SiO2, electron.
# Rows: number of cells, oxygen relative to the vacancy cell, silicon, charge.
conservation = sp.Matrix([[1, 0, 1, 0, 0],
                          [1, 0, 0, 2, 0],
                          [0, 1, 0, 1, 0],
                          [0, 0, 2, 0, -1]])
solutions = conservation.nullspace()
assert len(solutions) == 1
coef = solutions[0] / solutions[0][2]
assert list(coef) == [-1, -sp.Rational(1, 2), 1, sp.Rational(1, 2), 2]

# Vacancy with n electrons coupled to one lattice coordinate Q.
K = 1.0
g = np.sqrt(R * K / 2)
e0 = -(chi + d) - U / 2 + g**2 / K


def vacancy_energy(n, Q):
    return n * (e0 - g * Q) + U * (n == 2) + K * Q**2 / 2


relaxed = [minimize_scalar(lambda Q, n=n: vacancy_energy(n, Q))
           for n in range(3)]
E_n = [r.fun for r in relaxed]
Q_neutral = relaxed[2].x
level = (E_n[2] - E_n[0]) / 2
assert abs(level + chi + d) < 1e-7
relaxation = vacancy_energy(0, Q_neutral) - E_n[0]
assert abs(relaxation - R) < 1e-6
vertical = vacancy_energy(2, Q_neutral) - vacancy_energy(1, Q_neutral)
assert abs(vertical - (level + U / 2 - R / 2)) < 1e-6
net_vertical = neutral - 2 * (vertical + Phi)
assert abs(net_vertical - net - (R - U)) < 1e-6

# Direct reaction energy from total energies and an explicit gate spectrum.
spacing = 1e-4
gate_levels = -Phi + spacing * np.arange(-20000, 20001)
filled = int(np.sum(gate_levels <= -Phi))
gate_cost = gate_levels[:filled + 2].sum() - gate_levels[:filled].sum()
E_O2, E_host, E_Si = -9.0, -31.0, -5.0
E_SiO2 = E_Si + E_O2 - 2 * h
core = E0 + E_host - E_O2 / 2 - E_n[2]
direct = float(coef[0]) * E_host + float(coef[1]) * E_Si
direct += core + E_n[0] + float(coef[3]) * E_SiO2 + gate_cost
for O2_reference in (E_O2, E_O2 + 1.7):
    E0_ref = core + E_n[2] + O2_reference / 2 - E_host
    h_ref = (E_Si + O2_reference - E_SiO2) / 2
    assert abs(direct - net_energy(E0_ref, h_ref, Phi, chi, d)) < 1e-3

# Costs of the three charge states, in order 2+, 1+, neutral.
state_cost = [neutral + E_n[n] - E_n[2] - (2 - n) * Phi for n in range(3)]
assert state_cost[0] < state_cost[1] < state_cost[2]

# Zero crossing of the directly evaluated charge-state energy.
direct_threshold = (neutral + E_n[0] - E_n[2]) / 2
assert abs(direct_threshold - threshold) < 1e-6

# Uncertainty: spreads of E0, h, Phi, chi, d in eV.
spread = np.array([0.3, 0.1, 0.1, 0.2, 0.3])
sigma = np.sqrt(spread[0]**2 + spread[1]**2 + 4 * np.sum(spread[2:]**2))
rng = np.random.default_rng(7)
draws = rng.normal([E0, h, Phi, chi, d], spread, size=(400000, 5))
samples = net_energy(*draws.T)
assert abs(samples.std() / sigma - 1) < 0.01
prob_negative = norm.cdf(-net / sigma)
assert abs(np.mean(samples < 0) - prob_negative) < 0.005

# Image attraction of a 2+ charge at distance z from the gate.
charge, z, eps_h, eps_i = 2, 1.0, 20.0, 3.9
t_h, t_i = 3.0, 1.0             # hafnia and silica thickness (nm)
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
image = -charge**2 * coulomb / (4 * eps_h * z)


def induced_potential(r):
    surface_charge = -charge * z / (2 * np.pi * (r*r + z*z)**1.5)
    return (surface_charge * 2 * np.pi * r * coulomb
            / (eps_h * np.sqrt(r*r + z*z)))


image_quad = charge * quad(induced_potential, 0, np.inf)[0] / 2
assert abs(image_quad - image) < 1e-7

# Potential at the vacancy in the layered stack, zero at the gate.
Phi_Si = 4.2
V_bi = Phi - Phi_Si
N_cm2 = 1e13
sheet = charge * N_cm2 * 1e-14 * const.e / const.epsilon_0 * 1e9  # V/nm
a = z / eps_h
s = t_h / eps_h + t_i / eps_i
phi_bi = V_bi * a / s
phi_sheet = sheet * a * (s - a) / s


def poisson_at_vacancy(V_end, source):
    step = 0.05
    cells = round((t_h + t_i) / step)
    mid = (np.arange(cells) + 0.5) * step
    eps = np.where(mid < t_h, eps_h, eps_i)
    A = np.diag((eps[:-1] + eps[1:]) / step)
    A -= np.diag(eps[1:-1] / step, 1) + np.diag(eps[1:-1] / step, -1)
    rhs = np.zeros(cells - 1)
    node = round(z / step) - 1
    rhs[node] = source
    rhs[-1] += eps[-1] * V_end / step
    return np.linalg.solve(A, rhs)[node]


assert abs(poisson_at_vacancy(V_bi, 0) - phi_bi) < 1e-9
assert abs(poisson_at_vacancy(0, sheet) - phi_sheet) < 1e-9
cost_bi = charge * phi_bi
cost_sheet = charge * phi_sheet
field = (phi_bi + phi_sheet) / z * 10     # MV/cm

# Configurational free energy in one oxygen layer at the anneal temperature.
T = 1273.0
kT = const.k * T / const.e
sites_cm2 = 1e15
x = N_cm2 / sites_cm2
config = -kT * np.log((1 - x) / x)
M = 100000
n_vac = round(M * x)


def log_ways(n):
    return gammaln(M + 1) - gammaln(n + 1) - gammaln(M - n + 1)


config_count = -kT * (log_ways(n_vac + 1) - log_ways(n_vac))
assert abs(config_count - config) < 2e-3 * kT

# Vibrations of one oxygen atom, mean quanta in eV.
w_h, w_i = 0.050, 0.070
vibration = 3 * kT * np.log(w_i / w_h)


def oscillator_free_energy(w):
    return -kT * np.log(np.exp(-w * (np.arange(2000) + 0.5) / kT).sum())


vib_sum = 3 * (oscillator_free_energy(w_i) - oscillator_free_energy(w_h))
assert abs(vib_sum - vibration) < 0.005   # quantum correction at this T

corrections = image + cost_bi + cost_sheet + config + vibration

print(f"Neutral vacancy formation energy E0: {E0:.2f} eV")
print(f"Silicon oxidation gain per O, h: {h:.2f} eV")
print(f"Gate work function: {Phi:.2f} eV")
print(f"Hafnia electron affinity: {chi:.2f} eV")
print(f"Depth of (2+/0) level below conduction band: {d:.2f} eV")
print(f"Depth of (2+/0) level below vacuum: {chi + d:.2f} eV")
print(f"Neutral cost after silicon oxidation: {neutral:.2f} eV")
print(f"Gain per electron: {gain:.2f} eV")
print(f"Gain for two electrons: {2 * gain:.2f} eV")
print(f"NET ENERGY per 2+ vacancy: {net:.2f} eV")
print(f"NET ENERGY per mole: {net*const.e*const.N_A/1000:.0f} kJ/mol")
print(f"Direct total-energy result: {direct:.3f} eV")
print(f"Work function for zero net energy: {threshold:.2f} eV")
for W in (4.1, 4.4, 5.0, 5.2):
    value = net_energy(E0, h, W, chi, d)
    print(f"Net 2+ energy, gate {W:.1f} eV: {abs(value) if abs(value) < 1e-9 else value:.2f} eV")
print(f"Model repulsion U: {U:.2f} eV")
print(f"Model relaxation energy R: {relaxation:.2f} eV")
print(f"First vertical removal level below vacuum: {-vertical:.2f} eV")
print(f"Net energy if vertical level is misused: {net_vertical:.2f} eV")
print(f"Cost of 1+ state in model: {state_cost[1]:.2f} eV")
print("Spreads of E0, h, Phi, chi, d:",
      ", ".join(f"{v:.1f}" for v in spread), "eV")
print(f"Standard uncertainty of net energy: {sigma:.2f} eV")
print(f"Probability of negative net energy: {100*prob_negative:.0f} %")
print(f"Vacancy distance from gate: {z:.1f} nm")
print(f"Hafnia, silica thickness: {t_h:.1f}, {t_i:.1f} nm")
print(f"Hafnia, silica relative permittivity: {eps_h:.1f}, {eps_i:.1f}")
print(f"Image attraction: {image:.3f} eV")
print(f"n-type silicon work function: {Phi_Si:.2f} eV")
print(f"Built-in voltage across stack, silicon band bending neglected: {V_bi:.2f} V")
print(f"Built-in potential at vacancy: {phi_bi:.3f} V")
print(f"Built-in field cost, silicon band bending neglected: {cost_bi:.3f} eV")
print(f"Assumed vacancy density: {N_cm2:.1e} cm^-2")
print(f"Mean-field potential of other vacancies: {phi_sheet:.3f} V")
print(f"Mean-field cost of one more vacancy: {cost_sheet:.3f} eV")
print(f"Hafnia field between gate and vacancies: {field:.1f} MV/cm")
print(f"Anneal temperature: {T:.0f} K; kT: {kT:.3f} eV")
print(f"Oxygen sites in layer: {sites_cm2:.1e} cm^-2")
print(f"Vacant site fraction: {100*x:.1f} %")
print(f"Configurational free energy: {config:.3f} eV")
print(f"Oxygen quanta, hafnia and silica: {1000*w_h:.0f}, {1000*w_i:.0f} meV")
print(f"Vibrational free-energy change, oxygen atom only: {vibration:.3f} eV")
print(f"Sum of sized corrections: {corrections:.3f} eV")
print(f"Net free energy with these corrections: {net+corrections:.2f} eV")
print("checks complete")
```

Printed output:

```
Neutral vacancy formation energy E0: 6.30 eV
Silicon oxidation gain per O, h: 4.70 eV
Gate work function: 5.00 eV
Hafnia electron affinity: 2.40 eV
Depth of (2+/0) level below conduction band: 2.00 eV
Depth of (2+/0) level below vacuum: 4.40 eV
Neutral cost after silicon oxidation: 1.60 eV
Gain per electron: 0.60 eV
Gain for two electrons: 1.20 eV
NET ENERGY per 2+ vacancy: 0.40 eV
NET ENERGY per mole: 39 kJ/mol
Direct total-energy result: 0.400 eV
Work function for zero net energy: 5.20 eV
Net 2+ energy, gate 4.1 eV: 2.20 eV
Net 2+ energy, gate 4.4 eV: 1.60 eV
Net 2+ energy, gate 5.0 eV: 0.40 eV
Net 2+ energy, gate 5.2 eV: 0.00 eV
Model repulsion U: 0.40 eV
Model relaxation energy R: 1.00 eV
First vertical removal level below vacuum: 4.70 eV
Net energy if vertical level is misused: 1.00 eV
Cost of 1+ state in model: 1.05 eV
Spreads of E0, h, Phi, chi, d: 0.3, 0.1, 0.1, 0.2, 0.3 eV
Standard uncertainty of net energy: 0.81 eV
Probability of negative net energy: 31 %
Vacancy distance from gate: 1.0 nm
Hafnia, silica thickness: 3.0, 1.0 nm
Hafnia, silica relative permittivity: 20.0, 3.9
Image attraction: -0.072 eV
n-type silicon work function: 4.20 eV
Built-in voltage across stack, silicon band bending neglected: 0.80 V
Built-in potential at vacancy: 0.098 V
Built-in field cost, silicon band bending neglected: 0.197 eV
Assumed vacancy density: 1.0e+13 cm^-2
Mean-field potential of other vacancies: 0.159 V
Mean-field cost of one more vacancy: 0.317 eV
Hafnia field between gate and vacancies: 2.6 MV/cm
Anneal temperature: 1273 K; kT: 0.110 eV
Oxygen sites in layer: 1.0e+15 cm^-2
Vacant site fraction: 1.0 %
Configurational free energy: -0.504 eV
Oxygen quanta, hafnia and silica: 50, 70 meV
Vibrational free-energy change, oxygen atom only: 0.111 eV
Sum of sized corrections: 0.049 eV
Net free energy with these corrections: 0.45 eV
checks complete
```
